# At what current does a silicon emitter-switched thyristor latch, and at what current does its parasitic thyristor fire?

## Question

I am estimating the current limits of a 2500 V silicon emitter-switched thyristor (EST) at 400 K. The cathode side of my model cell is a long strip with this cross-section:

- A floating n⁺ emitter of length $L_f$ lies in the p-base. At its far end, a gated channel joins it to the n-drift region.
- At its near end, a lateral MOS channel joins it to a short n⁺ source of length $L_s$.
- A p⁺ region lies under the whole source. The cathode metal touches both the source and this p⁺ region, at the source edge remote from the lateral channel.

Holes collected by the p-base therefore flow under the floating emitter, under the lateral channel and under the source before they reach the metal.

All device parameters in this table are assumed values for the model cell. The resistances and the current gain are meant at the operating temperature.

| Quantity | Symbol | Value |
|---|---|---|
| Common-base current gain of the pnp section | $\alpha$ | 0.4 |
| Sheet resistance of the p-base under the floating emitter | $\rho_B$ | 3000 Ω per square |
| Floating-emitter length | $L_f$ | 40 µm |
| Sheet resistance of the p⁺ region under the source | $\rho_P$ | 400 Ω per square |
| Source length | $L_s$ | 6 µm |
| Hole-path resistance under the lateral channel, times width | $r_g$ | 0.3 Ω cm |
| Lateral-channel resistance, times width | $r_{ch}$ | 1 Ω cm |
| Total strip width | $Z$ | 100 cm |
| Assumed junction turn-on voltage at 300 K | $V_0$ | 0.7 V |

For the band gap I have the compiled value 1.12 eV at 300 K (Dahvyd Wing 2021).

1. What turn-on voltage should I use at 400 K?
2. At what anode current density does the floating emitter latch if its near end and the adjacent base are both taken at cathode potential?
3. What changes when the lateral channel and the rest of the hole path have resistance?
4. What hole current fires the parasitic thyristor under the source, and what anode current density does that permit?

I am also unsure why one voltage drop contains $L^2/2$ and the other a plain $L$.

## Answer

**The floating emitter latches at 58.3 A/cm² in the simple estimate and at 69.4 A/cm² with the series resistances included. The parasitic thyristor fires at a hole current of 233 A, which sets a ceiling of 583 A/cm² on the anode current density present when the gate is switched off.** These are results of the model cell with its assumed parameters.

### Conventions and premises

Let $J$ be the anode current density referred to the area $ZL_f$, so that the anode current is $I=JZL_f$. Current is uniform along $Z$, and hole collection is uniform under the floating emitter and zero elsewhere. Potentials are measured from the cathode metal. Both n⁺ regions are equipotentials.

Before latching, the p-base collects the hole current density $\alpha J$. The remaining $(1-\alpha)J$ is electron current, which reaches the drift region through the lateral channel, the floating emitter and the second channel.

Latching is taken to begin when the most strongly forward-biased point of an n⁺/p junction reaches the turn-on voltage $V_{on}$. Up to that point, the junction's own current is left out of the voltage drops. The same $V_{on}$ serves for the floating emitter and for the source.

The voltage rating does not appear in the formulas below. The drift region enters them through $\alpha$.

### 1. The turn-on voltage at operating temperature

Define turn-on by a fixed injected current density $J_{on}$, and model the junction current as

$$J_{on}=C\exp\left(-\frac{E_g-qV_{on}}{k_BT}\right).$$

Here $C$ and the band gap $E_g$ are assumed independent of temperature. With $J_{on}$ fixed, the exponent must have the same value at $T_0$ and at $T$:

$$\frac{E_g-qV_{on}}{T}=\frac{E_g-qV_0}{T_0}.$$

Solving for the turn-on voltage gives

$$V_{on}=\frac{E_g}{q}-\frac{T}{T_0}\left(\frac{E_g}{q}-V_0\right).$$

With the data:

V_on = 1.12 V − (400 K / 300 K) × (1.12 V − 0.7 V) = **0.560 V**.

Using the 300 K voltage instead would raise every current threshold below by a factor of 1.25, because each threshold is proportional to $V_{on}$ at fixed resistances and gain.

### 2. The floating emitter: where $L^2/2$ comes from

Put $x=0$ at the far end of the floating emitter and $x=L_f$ at the end where the holes are drained. No hole current enters the base laterally at $x=0$. The lateral hole current per unit width at $x$ is therefore everything collected between 0 and $x$:

$$K(x)=\int_0^x \alpha J\,dx'=\alpha Jx.$$

This current flows toward increasing $x$, so the base potential falls in that direction:

$$\frac{dV_B}{dx}=-\rho_BK(x)=-\alpha J\rho_Bx.$$

For this part, the drain end is at cathode potential, $V_B(L_f)=0$. Integration from $x$ to $L_f$ gives

$$V_B(x)=\frac{\alpha J\rho_B}{2}\left(L_f^2-x^2\right).$$

The floating emitter is also at cathode potential here, so $V_B(x)$ is the forward bias of its junction. It is largest at $x=0$. Setting $V_B(0)=V_{on}$ gives the latching current density

$$\boxed{J_{lat}=\frac{2V_{on}}{\alpha\rho_BL_f^2}}$$

With the data:

J_lat = 2 × 0.560 V / [0.4 × 3000 Ω × (0.00400 cm)²] = **58.3 A/cm²**.

The units are V Ω⁻¹ cm⁻² = A/cm², because a sheet resistance has the dimension of a resistance. The corresponding anode current is

I_lat = 58.3 A/cm² × 100 cm × 0.00400 cm = 23.3 A.

**Where injection begins.** At the threshold, the forward bias is $V_{on}(1-x^2/L_f^2)$. In the junction model of part 1, the injected current density relative to its value at the far end is

$$\frac{J_n(x)}{J_n(0)}=\exp\left(-\frac{qV_{on}}{k_BT}\frac{x^2}{L_f^2}\right).$$

It falls to $1/e$ at

$$x_e=L_f\sqrt{\frac{k_BT}{qV_{on}}},$$

which is 9.92 µm from the far end. At the middle of the emitter, the ratio is 0.0172. Injection thus starts at the end remote from the hole drain.

**A check on the geometry.** If the same emitter were drained at both ends, symmetry would make the lateral current vanish at its middle. Each half would then be a one-sided strip of length $L_f/2$, with the drop $\alpha J\rho_BL_f^2/8$. The latching current density would be four times larger. The factor 1/2 in the drop therefore belongs to an emitter drained at one end.

### 3. Adding the lateral channel and the remaining hole path

Two voltages were set to zero in part 2, and they act in opposite directions.

**The drain end of the base rises.** The full collected hole current per unit width, $\alpha JL_f$, still has to pass under the lateral channel and under the source. Their combined width-normalised resistance is

$$r_s=r_g+\rho_PL_s.$$

This is 0.3 Ω cm + 400 Ω × 6.00 × 10⁻⁴ cm = 0.540 Ω cm. It raises the whole base under the floating emitter by $\alpha JL_fr_s$, which helps latching.

**The floating emitter rises too.** The electron current makes conventional current flow from the floating emitter through the lateral channel to the source. With an ohmic channel, the floating emitter stands at

$$V_F=(1-\alpha)JL_fr_{ch}.$$

This reduces the forward bias and opposes latching.

The condition $V_B(0)-V_F=V_{on}$ becomes

$$\alpha JL_f\left(\frac{\rho_BL_f}{2}+r_s\right)-(1-\alpha)JL_fr_{ch}=V_{on},$$

and hence

$$\boxed{J'_{lat}=\frac{V_{on}}{L_f\left[\alpha\left(\dfrac{\rho_BL_f}{2}+r_s\right)-(1-\alpha)r_{ch}\right]}}$$

provided that the bracket is positive. Setting $r_s=r_{ch}=0$ recovers the result of part 2.

The bracket has these terms:

- Hole path: 0.4 × (6.00 + 0.540) Ω cm = 2.62 Ω cm.
- Lateral channel: (1 − 0.4) × 1 Ω cm = 0.600 Ω cm.

Therefore

J′_lat = 0.560 V / [0.00400 cm × (2.62 − 0.600) Ω cm] = **69.4 A/cm²**.

The voltage balance at this current density shows each contribution:

| Contribution to the far-end junction bias | Voltage |
|---|---|
| Base under the floating emitter | +0.667 V |
| Hole path under the lateral channel and source | +0.0600 V |
| Rise of the floating emitter | −0.167 V |
| Sum | 0.560 V |

The sum equals $V_{on}$, as required. In this cell, the channel drop exceeds the added hole-path drop, so the latching current density is higher than in part 2 by a factor of 1.19.

**A minimum emitter length.** Every voltage in the balance is proportional to $J$. If the bracket is zero or negative, raising $J$ cannot produce the required forward bias in this ohmic model. A positive bracket requires

$$L_f>L_{min}=\frac{2}{\rho_B}\left(\frac{1-\alpha}{\alpha}r_{ch}-r_s\right).$$

Here $L_{min}$ is 6.40 µm, which is shorter than the chosen emitter.

### 4. The parasitic thyristor: where the plain $L$ comes from

The source is at cathode potential, and the hole current $I_p$ flows beneath it to the metal. This current was collected upstream, under the floating emitter. It has its full value when it enters the p⁺ region, and nothing is added along $L_s$. The current per unit width is therefore constant, and the drop is

$$V_P=\int_0^{L_s}\rho_P\frac{I_p}{Z}\,dx=\frac{I_p\rho_PL_s}{Z}.$$

That is the difference between the two formulas: **a current that builds up linearly gives $L^2/2$, while a current that is already complete gives $L$.**

The source junction has its largest forward bias at the edge next to the lateral channel. Setting $V_P=V_{on}$ there gives

$$\boxed{I_{p,par}=\frac{V_{on}Z}{\rho_PL_s}}$$

With the data:

I_p,par = 0.560 V × 100 cm / (400 Ω × 6.00 × 10⁻⁴ cm) = **233 A**.

This is a hole current, so its relation to the anode current depends on the state of the device.

**Gate on, before latching.** Here $I_p=\alpha JZL_f$. At $J'_{lat}$, the hole current is 11.1 A, below the firing value. The floating emitter therefore latches first.

**Gate on, after latching.** The collected hole current now also supplies the latched emitter junction, so $\alpha J ZL_f$ no longer gives the current under the source. Current conservation still supplies a bound. With charging currents left out, the cathode metal receives

$$I=I_n+I_p,$$

where $I_n\ge0$ is the electron current through the source and lateral channel. Hence $I_p\le I$.

**Gate just switched off.** The lateral channel is closed, so $I_n=0$ as long as the source junction does not inject. If the anode current has not yet fallen, all of it must leave through the p⁺ region:

$$I_p=I=JZL_f.$$

The gain $\alpha$ does not appear in this relation. The anode current density at which the parasitic thyristor fires is then

$$\boxed{J_{off}=\frac{V_{on}}{\rho_PL_sL_f}}$$

With the data:

J_off = 0.560 V / (400 Ω × 6.00 × 10⁻⁴ cm × 0.00400 cm) = **583 A/cm²**.

Because $I_p\le I$ in the conducting state as well, an anode current density below $J_{off}$ keeps the source junction below its threshold in all three states.

### The usable window

The floating emitter reaches its latching threshold and the parasitic thyristor does not fire if the anode current density is raised above $J'_{lat}$ and stays below $J_{off}$ throughout conduction and turn-off. For this cell, those values are 69.4 A/cm² and 583 A/cm², a ratio of 8.40.

With the simple latching formula, the ratio is

$$\frac{J_{off}}{J_{lat}}=\frac{\alpha\rho_BL_f}{2\rho_PL_s},$$

which is 10.0 here. The turn-on voltage cancels. At fixed gain and resistances, the fall of $V_{on}$ with temperature therefore lowers both limits by the same factor and leaves their ratio unchanged.

The two lengths act differently:

- Doubling $L_f$ reduces $J_{lat}$ to one quarter and $J_{off}$ to one half, so the ratio doubles.
- Halving $L_s$ doubles $J_{off}$ and leaves $J_{lat}$ unchanged, so the ratio also doubles.

A long floating emitter thus lowers the latching threshold at the cost of a lower turn-off ceiling. A short source over a low-resistance p⁺ region raises that ceiling.